# Charge Compensation of Polar Surfaces and the One-Quarter Rule for Wurtzite

## Definitions and conventions

A crystal slab is described as a stack of parallel, uniformly charged planes of unlimited lateral extent. The depth \(x\) runs inward from the outermost positive plane at \(x=0\). The planes carry the charge densities \(+\sigma,-\sigma,+\sigma,\ldots\), with \(\sigma>0\). The outermost gap has width \(R_1\), the next has width \(R_2\), and the two alternate. The period is

\[
p=R_1+R_2 .
\]

One double layer is a positive plane and the negative plane a distance \(R_1\) beneath it. With \(N\) double layers, the positive planes lie at \(kp\) and the negative planes at \(kp+R_1\), where \(k=0,\ldots,N-1\). The slab therefore begins with a positive plane and ends with a negative one.

The magnitude of the charge on each of these two end planes is now reduced by \(\delta\). The first carries \(\sigma-\delta\) and the last carries \(-(\sigma-\delta)\), so the slab remains neutral. No external field is applied. SI equations are used. The field \(E\) is positive when it points inward, and \(E=-dV/dx\).

The claim is that the potential stops growing with thickness if and only if

\[
\delta=\delta_0\equiv\frac{R_1}{R_1+R_2}\,\sigma ,
\qquad
\sigma'=\sigma-\delta_0=\frac{R_2}{R_1+R_2}\,\sigma ,
\]

where \(\delta\) is a property of the surface that does not change with \(N\). Here \(\sigma'\) is the charge magnitude left on each end plane. The planes are at first taken to carry no dipoles of their own.

## First derivation: the field in each gap

A single plane of charge density \(s\) produces a field \(s/(2\varepsilon_0)\) pointing away from it on both sides. Outside the slab every plane lies on the same side of the observer, so each contributes in proportion to its signed charge, and the sum is proportional to the total charge, which is zero. The field outside therefore vanishes.

Gauss's law says that the field increases by \(s/\varepsilon_0\) when a plane of density \(s\) is crossed in the direction of increasing \(x\). Crossing the first plane gives the field in the first gap,

\[
E_1=\frac{\sigma-\delta}{\varepsilon_0}.
\]

Crossing the next plane, of density \(-\sigma\), gives

\[
E_2=\frac{\sigma-\delta}{\varepsilon_0}-\frac{\sigma}{\varepsilon_0}
=-\frac{\delta}{\varepsilon_0}.
\]

The next positive plane restores \(E_1\), and the pattern repeats down to the last plane. That plane has density \(-(\sigma-\delta)\) and returns the field to zero.

The drop in potential from one positive plane to the next is the field integrated over one period:

\[
\Delta V=E_1R_1+E_2R_2
=\frac{(\sigma-\delta)R_1-\delta R_2}{\varepsilon_0}
=\frac{\sigma R_1-\delta p}{\varepsilon_0}.
\]

If \(\delta=0\), the gaps of width \(R_2\) are free of field, and every gap of width \(R_1\) contributes a drop of the same sign. The total is \(N\sigma R_1/\varepsilon_0\), which diverges as the slab thickens. This is the instability of the unmodified termination.

The growth disappears when \(\Delta V=0\), that is, when \(\sigma R_1=\delta p\). Dividing by \(p\) gives \(\delta=\delta_0\).

The fields within the gaps do not disappear. At \(\delta=\delta_0\),

\[
E_1=\frac{\sigma R_2}{\varepsilon_0p},\qquad
E_2=-\frac{\sigma R_1}{\varepsilon_0p}.
\]

The potential falls by \(\sigma R_1R_2/(\varepsilon_0p)\) across a gap \(R_1\) and rises by the same amount across a gap \(R_2\). What has been removed is the average field, not the microscopic oscillation.

Three limits make the formula plausible. When \(R_1\ll R_2\), each double layer has a small dipole moment and \(\delta_0/\sigma\) tends to zero. When \(R_1=R_2\), half the charge must be removed. When \(R_2\ll R_1\), each inner negative plane almost coincides with the positive plane below it. These pairs nearly cancel, the two end planes are left facing each other, and nearly all their charge must go.

The field energy gives the same condition. Per unit area and per period it is

\[
w(\delta)=\frac{\varepsilon_0}{2}\left(E_1^2R_1+E_2^2R_2\right)
=\frac{(\sigma-\delta)^2R_1+\delta^2R_2}{2\varepsilon_0}.
\]

Its derivative is \([-(\sigma-\delta)R_1+\delta R_2]/\varepsilon_0=-\Delta V\), which vanishes at \(\delta_0\). Since \(w\) is quadratic in \(\delta\) with leading coefficient \(p/(2\varepsilon_0)\),

\[
w(\delta)=w(\delta_0)+\frac{p}{2\varepsilon_0}(\delta-\delta_0)^2 .
\]

The second term is the energy of the average field. A wrong termination charge thus costs an energy that grows in proportion to the thickness, even though the error sits at the surfaces.

## Second derivation: the dipole moment of the slab

The second route does not follow the field from gap to gap. Let \(\rho(x)\) be the charge density averaged over the lateral directions, and let \(V(x)\) be the potential averaged in the same way. Poisson's equation is

\[
\frac{d^2V}{dx^2}=-\frac{\rho(x)}{\varepsilon_0}.
\]

Choose a point \(x_L\) outside the slab on the positive side and a point \(x_R\) outside on the other. Multiply the equation by \(x\), integrate between these points, and integrate the left side by parts:

\[
\int_{x_L}^{x_R}x\,\frac{d^2V}{dx^2}\,dx
=\left[x\frac{dV}{dx}\right]_{x_L}^{x_R}-\left[V(x_R)-V(x_L)\right].
\]

The first term on the right vanishes because there is no field outside. Hence

\[
V(x_L)-V(x_R)=-\frac{M}{\varepsilon_0},
\qquad
M=\int_{x_L}^{x_R}x\,\rho(x)\,dx ,
\]

where \(M\) is the dipole moment per unit area, positive when it points inward. Because the slab is neutral, \(M\) does not depend on the origin of \(x\).

For the stack of planes, each unmodified double layer contributes

\[
\sigma kp-\sigma(kp+R_1)=-\sigma R_1 .
\]

The modification adds \(-\delta\) at \(x=0\), which has no moment about the origin, and \(+\delta\) at the last plane, \(x=(N-1)p+R_1\). Therefore

\[
M=-N\sigma R_1+\delta\left[(N-1)p+R_1\right].
\]

Since \(-p+R_1=-R_2\), the bracket equals \(Np-R_2\), and the total drop is

\[
V(x_L)-V(x_R)=\frac{N(\sigma R_1-\delta p)+\delta R_2}{\varepsilon_0}.
\]

For fixed \(\delta\), this stays bounded as \(N\) grows if and only if the coefficient of \(N\) vanishes. That again gives \(\delta=\delta_0\). The remaining drop, \(\delta_0R_2/\varepsilon_0=\sigma R_1R_2/(\varepsilon_0p)\), is independent of \(N\) and agrees with the first derivation.

This form also shows what happens if \(\delta\) may depend on thickness. The drop remains bounded if \(\delta-\delta_0\) falls off as \(1/N\), a case that returns below for a film compensated by electrons.

Two extensions follow with little work. First, the charge change need not sit on one plane. If the planes near the positive face lose \(\delta_j\) at depths \(x_j\), with \(\sum_j\delta_j=\delta\), the moment changes by a further \(-\sum_j\delta_jx_j\). This does not grow with \(N\) if the \(x_j\) stay near the face. The same holds at the other face, so the condition restricts the total change at each face and not its distribution.

Second, let each double layer carry an additional dipole moment \(m\) per unit area, positive inward, for example from polarized ions. Then \(M\) gains \(Nm\), and the coefficient of \(N\) in the drop becomes \((\sigma R_1-m-\delta p)/\varepsilon_0\). The condition is now

\[
\delta=\frac{\sigma R_1-m}{R_1+R_2}.
\]

## What each derivation assumes

Both derivations use linear electrostatics, a neutral slab and no applied field. If an inward field \(E_0\) is applied, it adds \(E_0p\) to the drop per period, and the flat condition shifts to \(\delta=\delta_0+\varepsilon_0E_0\).

The first derivation assumes sharp planes with empty gaps. In return it is local: the charge at one face fixes the field beneath it, and the oscillating potential can be read off gap by gap.

The second needs only the laterally averaged charge density, which may be spread out in depth. It therefore accommodates ionic dipoles and a distributed surface charge directly. Its price is that it gives only the difference between the two sides of the whole slab. It identifies the condition through growth with \(N\), so it needs a repeating interior and surface changes that stay near the faces.

Neither derivation says where the compensating charge comes from. Electrostatics fixes the amount, while the energies of electrons, missing ions and adsorbed species decide the mechanism.

Real planes consist of ions, not uniform sheets. In a charge-free region, a lateral Fourier component of the potential with wave vector of magnitude \(G\neq0\) obeys

\[
\frac{d^2V_G}{dx^2}=G^2V_G ,
\]

so its part produced by a distant plane decays as \(e^{-G|x|}\). For a hexagonal net of lattice constant \(a\), the smallest value is \(G=4\pi/(\sqrt3a)\). If the surface has a larger repeat length, as with ordered vacancies, that length replaces \(a\) and the decay is slower. The lateral structure of the surface is forgotten at depths of many times \(1/G\), with \(G\) the smallest value for the actual surface pattern, and only the average charge acts far inside.

## Ideal wurtzite

In wurtzite ZnO each ion has four neighbours of the other kind. In the ideal structure the four bonds have equal length \(d\) and make equal angles with one another. One bond lies along the \(c\) axis. The other three point to the opposite side and are arranged symmetrically around the axis.

Take unit vectors along the bonds. Let each of the three inclined vectors have axial component \(-h\) and lateral component \(s\), with \(h^2+s^2=1\). The cosine between the axial bond and an inclined bond is \(-h\). Two inclined bonds have lateral parts at \(120^\circ\), so their cosine is \(h^2-s^2/2\). Equal angles require

\[
-h=h^2-\frac{1-h^2}{2}
\quad\Longrightarrow\quad
3h^2+2h-1=0
\quad\Longrightarrow\quad
(3h-1)(h+1)=0 .
\]

The root \(h=-1\) would put all bonds on one line, so \(h=1/3\). The Zn and O planes joined by inclined bonds are separated by \(d/3\), and those joined by axial bonds by \(d\).

The (0001) surface considered here is terminated by Zn and made by cutting the axial bonds. Each surface Zn ion keeps its three inclined bonds, so the outermost gap is the narrow one:

\[
R_1=\frac d3,\qquad R_2=d,\qquad
\frac{\delta_0}{\sigma}=\frac{d/3}{d/3+d}=\frac14 .
\]

The opposite face is terminated by O ions that have also lost one bond. With formal charges \(\pm2e\), the outer Zn ions must carry \(+3e/2\) on average, and the outer O ions \(-3e/2\).

The lattice constants follow from the same geometry. The crystal repeats along the axis after two double layers, so \(c=2p=8d/3\). The axial bond length is written \(uc\), hence \(u=3/8\). The lateral length of an inclined bond is \(d\sqrt{1-1/9}=2\sqrt2\,d/3\). It equals \(a/\sqrt3\), the distance from the centre of a triangle of the hexagonal net to its corners. Thus \(a=\sqrt{8/3}\,d\) and \(c/a=\sqrt{8/3}\).

Bond counting explains why the fraction is so simple. Build the ions from neutral atoms by moving half an electron, of charge \(-e/2\), from Zn to O along each of the four bonds. A surface Zn ion with three bonds then has charge \(+3e/2\) without further adjustment. The axial bond and the three inclined bonds contribute opposite moments, proportional to \(R_2\) and \(3R_1\), which cancel in the ideal structure.

The quarter belongs to this cut. If the crystal is instead cut through the closely spaced pair, the outermost gap is the wide one. Exchanging \(R_1\) and \(R_2\) gives \(\delta_0/\sigma=3/4\), in line with the loss of three bonds per surface ion.

For other values of \(u\), the spacings are \(R_1=(1/2-u)c\) and \(R_2=uc\), so

\[
\frac{\delta_0}{\sigma}=\frac{(1/2-u)c}{c/2}=1-2u .
\]

Bond counting would still give one quarter, so it no longer removes the average field of the point-ion model.

## A worked example in the regime of ZnO

Take ideal wurtzite with the rough value \(a=0.32\ \text{nm}\) and formal charges \(\pm2e\). Then \(c=1.633\times0.32\ \text{nm}=0.523\ \text{nm}\), and

\[
R_1=\frac c8=0.0653\ \text{nm},\qquad
R_2=\frac{3c}8=0.196\ \text{nm}.
\]

The surface cell has area \(\sqrt3a^2/2=0.0887\ \text{nm}^2\) and holds one ion per plane. The plane charge is \(\sigma=2e/(0.0887\ \text{nm}^2)=361\ \mu\text{C/cm}^2\). The compensating charge is

\[
\delta_0=\tfrac14\times361\ \mu\text{C/cm}^2=90\ \mu\text{C/cm}^2,
\]

or \(0.5e\) per surface ion, which leaves \(271\ \mu\text{C/cm}^2\) on the outer plane.

Without compensation, each double layer adds

\[
\frac{\sigma R_1}{\varepsilon_0}
=\frac{(3.61\ \text{C/m}^2)(0.0653\times10^{-9}\ \text{m})}
{8.85\times10^{-12}\ \text{F/m}}\approx26.7\ \text{V}.
\]

With compensation, the drop from the first to the last plane is \(3/4\) of this, about \(20\ \text{V}\), at any thickness. These are potentials of bare ionic planes without electronic screening, not voltages to be expected at contacts.

A sum over point ions tests the step from planes to ions. In a slab of 13 double layers, the drop between equivalent interior Zn sites a distance \(c\) apart is \(53.3\ \text{V}\) for full outer charges, which is the drop of two double layers. It falls to zero within the printed \(0.00001\ \text{V}\) when the outer charges are reduced by a quarter. Removing every fourth outer ion at both faces, in a regular pattern, leaves about \(0.00001\ \text{V}\). Deep inside the slab, ordered vacancies thus compensate as well as a uniform reduction does. Close to the faces, their lateral pattern still modulates the potential.

## Limits of the model and the real material

A uniform dielectric of relative permittivity \(\varepsilon_r\) divides the fields in all gaps by \(\varepsilon_r\). It does not change the condition for zero average field. With a rough \(\varepsilon_r=8\), the uncompensated average field is

\[
\frac{\sigma R_1}{\varepsilon_0\varepsilon_rp}
=\frac{\delta_0}{\varepsilon_0\varepsilon_r}
\approx130\ \text{MV/cm}.
\]

For a rough band gap of \(3.4\ \text{eV}\), the potential energy across the film would reach the gap at \(0.27\ \text{nm}\), about one double layer. A continuum permittivity is not reliable on that scale. The estimate does show that an uncompensated insulating film is inconsistent with the model at practical thicknesses.

The potential is higher at the Zn face, so electrons lower their energy by moving there from the O face. This transfer reduces the charge magnitude at both faces, as required. It stops while some drop \(U\) remains. If \(U\) is spread over a length \(L\) containing \(L/p\) periods,

\[
U=\frac Lp\,\frac{\sigma R_1-\delta p}{\varepsilon_0\varepsilon_r}
\quad\Longrightarrow\quad
\delta=\delta_0-\frac{\varepsilon_0\varepsilon_rU}{L}.
\]

Moving an electron from the valence band at the O face to the conduction band at the Zn face lowers the energy only while \(eU\) exceeds the band gap. Without further energy costs, the transfer therefore ends at \(U\approx3.4\ \text{V}\). For \(L=9.93\ \text{nm}\) and this \(U\), the correction is \(-2.4\ \mu\text{C/cm}^2\), about 3% of \(\delta_0\).

The transferred electrons also need kinetic energy. In a single parabolic two-dimensional band with two spin states, the density is \(n=2\pi k_F^2/(2\pi)^2=k_F^2/(2\pi)\), where \(k_F\) is the Fermi wave number. The Fermi energy is therefore

\[
E_F=\frac{\hbar^2k_F^2}{2m^*}=\frac{\pi\hbar^2n}{m^*}.
\]

With \(n=\delta_0/e=5.64\ \text{nm}^{-2}\) and a rough effective mass \(m^*\) of 0.3 electron masses, \(E_F\approx4.5\ \text{eV}\). If all these electrons stayed on the surface plane, adding this to the gap would change the correction to \(-5.6\ \mu\text{C/cm}^2\), or 6%. In fact they would spread inward, so for the electrons alone this is an overestimate. The holes left at the O face need kinetic energy as well. It is left out here and would enlarge the correction further. Such a large filling also lies beyond the safe range of a parabolic band, so this number indicates only a size.

Two structural effects are of similar or smaller size. Changing \(u\) to a rough \(0.38\), with \(a\) and \(c\) fixed, lowers the fraction from \(0.25\) to \(0.24\) and \(\delta_0\) by \(3.6\ \mu\text{C/cm}^2\), or 4%. In the ideal structure with compensated faces, the ions produce an inward field of about \(1.1\ \text{V/nm}\) at an interior O site. With a rough oxygen polarizability volume \(\alpha=0.002\ \text{nm}^3\), the induced moment per area is \(m=4\pi\varepsilon_0\alpha E/A\), where \(E\) is this field and \(A\) the cell area. The resulting change, \(-m/p\), is \(-1.1\ \mu\text{C/cm}^2\), about 1%. This first-order estimate omits the action of the induced dipoles on one another. The Lorentz factor \(1/[1-4\pi\alpha/(3Ap)]\approx1.6\) gives its approximate size and raises the change to about 2%. The field at the O site, taken at zero average field, also depends strongly on the geometry. At \(u=0.38\) with ideal \(c/a\) it is more than twice as large. With values closer to measured ZnO, \(a=0.325\ \text{nm}\), \(c/a=1.602\) and \(u=0.382\), it falls below \(0.1\ \text{V/nm}\). Over these geometries the correction runs from nearly zero to about 4%, so its size for real ZnO is not fixed by this estimate.

The chosen lattice constant and permittivity are rough values typical of ZnO. The formal charges also idealize the crystal, because electrons are shared in the bonds, but this does not lower the charge that must be supplied. Start from formal ions and let each bond reduce the charge magnitude of both its ions by \(\eta\). An interior Zn ion then carries \(Q=2e-4\eta\), and a surface Zn ion with three bonds carries \(2e-3\eta\). In the ideal structure a flat potential requires \(3Q/4=3e/2-3\eta\) on the surface ion. The difference is \(e/2\) for any \(\eta\). The fraction \(1/4\) of the interior charge is unchanged, and the charge to be supplied, counted from formal ions, remains \(0.5e\) per surface ion. Real surfaces can also relax, rebuild or bind charged species. These processes are not computed here, and the percentages above do not bound their effect. The numerical output that follows contains the main values quoted. It does not include the Lorentz factor, the dipole corrections of 2% and 4%, or the fields at the O site for non-ideal geometries.

## Computed values

```
Ideal wurtzite point-ion model, ZnO regime
lattice constant a (rough input): 0.32 nm
formal ion charge magnitude (input): 2.0 e
ideal c/a: 1.6330
ideal internal parameter u: 0.3750
lattice constant c: 0.5226 nm
outer spacing R1: 0.0653 nm
next spacing R2: 0.1960 nm
period R1+R2: 0.2613 nm
surface cell area: 0.08868 nm^2
plane charge sigma: 361.3 uC/cm2
removed fraction delta/sigma: 0.2500
removed charge delta: 90.3 uC/cm2
remaining outer charge: 271.0 uC/cm2
removed charge per surface ion: 0.500 e
uncompensated drop per double layer: 26.66 V
compensated first-to-last-plane drop: 19.99 V
point ions, drop over c, full charges: 53.313 V
point ions, |drop| over c, quarter reduction: 0.00000 V
point ions, |drop| over c, quarter vacancies: 0.00001 V
Neglected effects
non-ideal u (rough input): 0.38
delta/sigma at this u: 0.240
change of delta from u: -3.61 uC/cm2
oxygen polarizability volume (rough input): 0.002 nm^3
local field at O, positive inward: 1.111 V/nm
change of delta from O dipoles: -1.07 uC/cm2
relative permittivity (rough input): 8.0
band gap (rough input): 3.4 eV
effective mass (rough input): 0.3 electron masses
uncompensated screened field: 128 MV/cm
thickness where its drop equals the gap: 0.27 nm
film length between end Zn planes: 9.93 nm
electron sheet density: 5.64 nm^-2
sheet Fermi energy, one parabolic band: 4.5 eV
change of delta, gap drop left: -2.43 uC/cm2
change of delta, gap plus Fermi drop left: -5.64 uC/cm2
```
